# Nearly-free-electron masses at a Bragg plane from k·p

## Statement

An electron of free mass $m$ moves in a local periodic potential

$$V(\mathbf r)=\sum_{\mathbf G'}V_{\mathbf G'}\,e^{i\mathbf G'\cdot\mathbf r},\qquad V_{-\mathbf G'}=V_{\mathbf G'}^{*},\qquad V_0=0 .$$

One reciprocal-lattice vector $\mathbf G$, of length $G$, is singled out, with $V_{\mathbf G}\neq0$. The states near its Bragg plane are built from the two plane waves with wave vectors $\mathbf k$ and $\mathbf k-\mathbf G$. The wave vector is measured from the point $\mathbf G/2$:

$$\mathbf k=\tfrac12\mathbf G+\kappa\,\hat{\mathbf n}+\mathbf q,\qquad \hat{\mathbf n}=\mathbf G/G,\qquad \mathbf q\cdot\mathbf G=0 .$$

Thus $\kappa$ is the displacement normal to the plane and $\mathbf q$ the displacement along it. Define

$$E_0=\frac{\hbar^2G^2}{8m},$$

the kinetic energy of a free electron at $\mathbf G/2$. The upper sign denotes the upper band throughout. At $\mathbf k=\mathbf G/2$ the two band energies are $E_0\pm|V_{\mathbf G}|$, so that the gap is $2|V_{\mathbf G}|$. With the effective mass defined by $1/m^*=\hbar^{-2}\,\partial^2E/\partial k^2$ along the chosen direction,

$$\boxed{\;\frac{m}{m^*_{\pm}}=1\pm\frac{2E_0}{|V_{\mathbf G}|}\quad\text{(normal)},\qquad m^*=m\quad\text{(along the plane)}\;}$$

### Consequences

- The upper band has a positive normal mass smaller than $m$.
- The lower band has a negative normal mass if $|V_{\mathbf G}|<2E_0$. Its energy then has a maximum along $\hat{\mathbf n}$ and a minimum along the plane, so $\mathbf G/2$ is a saddle point.
- The two normal masses obey $m/m^*_++m/m^*_-=2$, whatever the value of $|V_{\mathbf G}|$.
- Their difference gives the potential coefficient: $m/m^*_+-m/m^*_-=4E_0/|V_{\mathbf G}|$.

## Example: a model wiring metal

Take a model wiring metal with an assumed plane spacing $d=$ 0.25 nm and an assumed coefficient $|V_{\mathbf G}|=$ 0.5 eV. For the shortest reciprocal vector normal to these planes, $G=2\pi/d=$ 25.1 nm$^{-1}$ and $E_0=$ 6.02 eV. The controlling ratio is $2E_0/|V_{\mathbf G}|=$ 24.1.

| Band | Energy at $\mathbf G/2$ (eV) | Normal $m^*/m$ | In-plane $m^*/m$ |
|---|---:|---:|---:|
| Upper | 6.52 | 0.0399 | 1 |
| Lower | 5.52 | −0.0434 | 1 |

Here $|V_{\mathbf G}|<E_0$, so both normal masses are smaller than $m$ in magnitude.

In the parabolic approximation, a surface of constant energy just above the upper-band minimum is an ellipsoid. Its semi-axis along the plane exceeds the one along the normal by the factor $\sqrt{m/m^*_+}=$ 5.01.

## First derivation: k·p perturbation theory with standing waves

**Standing waves.** Let $\Omega$ be the normalisation volume. At $\mathbf k=\mathbf G/2$ the two plane waves are

$$|1\rangle=\Omega^{-1/2}e^{i\mathbf G\cdot\mathbf r/2},\qquad |2\rangle=\Omega^{-1/2}e^{-i\mathbf G\cdot\mathbf r/2}.$$

Both have kinetic energy $E_0$, and $\langle1|V|2\rangle=V_{\mathbf G}$. Write $V_{\mathbf G}=|V_{\mathbf G}|e^{i\varphi}$. The Hamiltonian in this space is

$$H=\begin{pmatrix}E_0&|V_{\mathbf G}|e^{i\varphi}\\|V_{\mathbf G}|e^{-i\varphi}&E_0\end{pmatrix},$$

and its eigenvectors and eigenvalues are

$$|\pm\rangle=\frac{|1\rangle\pm e^{-i\varphi}|2\rangle}{\sqrt2},\qquad E_\pm(0)=E_0\pm|V_{\mathbf G}| .$$

The densities are $[1\pm\cos(\mathbf G\cdot\mathbf r+\varphi)]/\Omega$. The contribution of $\pm\mathbf G$ to the potential is $2|V_{\mathbf G}|\cos(\mathbf G\cdot\mathbf r+\varphi)$, so the upper state gathers where this contribution is high and the lower state where it is low.

**Momentum matrix elements.** The normal momentum $p_n=\hat{\mathbf n}\cdot\mathbf p$ has eigenvalue $+\hbar G/2$ on $|1\rangle$ and $-\hbar G/2$ on $|2\rangle$. Therefore

$$\langle\pm|p_n|\pm\rangle=\tfrac12\left(\frac{\hbar G}{2}-\frac{\hbar G}{2}\right)=0,\qquad
\langle+|p_n|-\rangle=\tfrac12\left(\frac{\hbar G}{2}+\frac{\hbar G}{2}\right)=\frac{\hbar G}{2}.$$

The momentum components along the plane give zero on both plane waves.

**The k·p Hamiltonian.** Put $\mathbf K=\kappa\hat{\mathbf n}+\mathbf q$ and write the wave function as $e^{i\mathbf K\cdot\mathbf r}\phi(\mathbf r)$, with $\phi$ in the span of $|+\rangle$ and $|-\rangle$. A local potential commutes with the phase factor, while $\mathbf p$ is shifted by $\hbar\mathbf K$. Hence

$$e^{-i\mathbf K\cdot\mathbf r}\left(\frac{p^2}{2m}+V\right)e^{i\mathbf K\cdot\mathbf r}
=\frac{p^2}{2m}+V+\frac{\hbar}{m}\mathbf K\cdot\mathbf p+\frac{\hbar^2K^2}{2m}.$$

Since the in-plane momentum vanishes in this space, $\mathbf K\cdot\mathbf p$ reduces to $\kappa p_n$. The last term is a number and adds directly to both energies.

**Second order.** The diagonal elements of $p_n$ vanish, so there is no term linear in $\kappa$. The energy denominator is $E_\pm(0)-E_\mp(0)=\pm2|V_{\mathbf G}|$. Non-degenerate perturbation theory through second order gives

$$\begin{aligned}
E_\pm&=E_0\pm|V_{\mathbf G}|+\frac{\hbar^2(\kappa^2+q^2)}{2m}
\pm\frac{(\hbar\kappa/m)^2(\hbar G/2)^2}{2|V_{\mathbf G}|}\\
&=E_0\pm|V_{\mathbf G}|+\frac{\hbar^2q^2}{2m}
+\frac{\hbar^2\kappa^2}{2m}\left(1\pm\frac{\hbar^2G^2}{4m|V_{\mathbf G}|}\right).
\end{aligned}$$

Because $\hbar^2G^2/4m=2E_0$, the bracket is $1\pm2E_0/|V_{\mathbf G}|$. This is the stated inverse normal mass in units of $1/m$. The coefficient of $q^2$ gives $m^*=m$ along the plane. $\square$

## Second derivation: the secular equation

**The two free energies.** This derivation works at finite $\kappa$ and needs neither standing waves nor momentum matrix elements. The plane waves $\mathbf k$ and $\mathbf k-\mathbf G$ have kinetic energies

$$\varepsilon_{1,2}=\frac{\hbar^2}{2m}\left[\left(\kappa\pm\frac G2\right)^2+q^2\right].$$

Their mean and half-difference are

$$\frac{\varepsilon_1+\varepsilon_2}{2}=E_0+\frac{\hbar^2(\kappa^2+q^2)}{2m},\qquad
\frac{\varepsilon_1-\varepsilon_2}{2}=\frac{\hbar^2G\kappa}{2m}.$$

**Roots.** The potential couples the waves through $V_{\mathbf G}$. A nonzero solution requires

$$\begin{vmatrix}\varepsilon_1-E&V_{\mathbf G}\\V_{\mathbf G}^*&\varepsilon_2-E\end{vmatrix}=0,
\qquad\text{that is}\qquad(\varepsilon_1-E)(\varepsilon_2-E)=|V_{\mathbf G}|^2 .$$

Solving this quadratic equation gives

$$E_\pm=E_0+\frac{\hbar^2(\kappa^2+q^2)}{2m}\pm|V_{\mathbf G}|\sqrt{1+s^2},\qquad
s=\frac{\hbar^2G\kappa}{2m|V_{\mathbf G}|}=\frac{4E_0}{|V_{\mathbf G}|}\frac{\kappa}{G}.$$

**Curvature.** Two derivatives with respect to $\kappa$ give

$$\frac{m}{\hbar^2}\frac{\partial^2E_\pm}{\partial\kappa^2}
=1\pm\frac{2E_0}{|V_{\mathbf G}|}\,(1+s^2)^{-3/2}.$$

At $\kappa=0$, where $s=0$, this is the stated normal result. Two derivatives along any direction in the plane give $\hbar^2/m$, hence $m^*=m$. No term mixes $\kappa$ and $\mathbf q$, so these directions are principal axes of the inverse-mass tensor. $\square$

### Accuracy of the parabola

The mass formula keeps $1+s^2/2$ in place of $\sqrt{1+s^2}$. The difference can be written as

$$1+\frac{s^2}{2}-\sqrt{1+s^2}=\frac{s^4/4}{1+s^2/2+\sqrt{1+s^2}}\le\frac{s^4}{8},$$

because the denominator is at least 2. The parabola therefore departs from the secular root by at most $|V_{\mathbf G}|s^4/8$ in either band.

In the model metal, $|s|=1$ is reached at $|\kappa|=|V_{\mathbf G}|G/4E_0=$ 0.522 nm$^{-1}$. At $\kappa=$ 0.1 nm$^{-1}$ and $\mathbf q=0$, the upper band has risen above its minimum by 9.468 meV according to the secular equation and by 9.550 meV according to the parabola. The bound on the difference is 0.0841 meV.

### Where the lower-band curvature changes sign

For $|V_{\mathbf G}|<2E_0$, the lower-band curvature vanishes when $(1+s^2)^{3/2}=2E_0/|V_{\mathbf G}|$. This gives

$$|\kappa_i|=\frac{|V_{\mathbf G}|G}{4E_0}\sqrt{\left(\frac{2E_0}{|V_{\mathbf G}|}\right)^{2/3}-1}.$$

The normal curvature is negative for $|\kappa|<|\kappa_i|$ and positive beyond it. In the model metal $|\kappa_i|=$ 1.41 nm$^{-1}$.

## What each route assumes

**Both routes** assume one electron with kinetic energy $p^2/2m$, a local periodic potential, $V_{\mathbf G}\neq0$, and a space of two plane waves. Setting $V_0=0$ fixes the zero of energy and does not affect the masses.

**The k·p route** also assumes that second-order perturbation theory may be used about the non-degenerate states $|+\rangle$ and $|-\rangle$. It yields the energy through order $\kappa^2$. The potential is diagonalised at $\mathbf G/2$ before the displacement is treated as a perturbation, so $|V_{\mathbf G}|$ need not be small compared with $E_0$ within the two-wave space.

**The secular route** makes no expansion in $\kappa$ to obtain the energies. Its roots hold for every $\kappa$ and $\mathbf q$ within the two-wave space. The mass at the Bragg plane follows from the curvature at $\kappa=0$, where it agrees with the k·p result.